# Absorption Area and Static Permittivity of a Damped Lorentz Phonon

## Problem

An insulating film has one infrared-active phonon. In it, two sublattices of reduced mass \(\mu\) move against each other by a relative displacement \(u\). The restoring force is \(-\mu\omega_0^2u\), the friction force is \(-\mu\gamma\dot u\), and the macroscopic field \(E\) exerts a force \(ZE\), where \(Z\) is the effective charge. Each formula unit, of volume \(V\), contributes a dipole \(Zu\). The electrons contribute a constant \(\varepsilon_\infty\) throughout the phonon's frequency range. Take \(\omega_0,\gamma>0\), the time factor \(e^{-i\omega t}\), and atomic units, in which \(\hbar=e=m_e=1\) and \(\varepsilon=1+4\pi P/E\) for a polarization \(P\).

(a) Find \(\varepsilon(\omega)\), its imaginary part \(\varepsilon_2(\omega)\), and the ionic part \(S=\varepsilon(0)-\varepsilon_\infty\) of the static permittivity.

(b) Evaluate
\[
A=\int_0^\infty\frac{\varepsilon_2(\omega)}{\omega}\,d\omega
\]
for any \(\gamma>0\). How does it depend on \(\gamma\) when \(S\) and \(\omega_0\) are held fixed, and how is it related to \(S\)?

(c) Find where \(\varepsilon_2\) is largest. Do the same for the power dissipated at fixed field amplitude, and find the full width of that power curve at half height.

(d) Does the answer to (b) survive if the friction has a memory, \(\gamma\to\gamma/(1-i\omega\tau)\) with \(\tau>0\)?

(e) Apply the results to a 5 nm AlN gate film at 1 V, with the field along the crystal's \(c\) axis. Use the rough values \(\omega_0=0.076\) eV, \(Z=2.7\), \(V=21\) Å\(^3\), \(\varepsilon_\infty=4.4\) and \(\mu=9.22\) atomic mass units. Compare \(\gamma=0.001\), \(0.005\), \(0.020\) and \(0.200\) eV, and state what a measurement restricted to 0.04–0.16 eV would give.

## Solution

### (a) The permittivity

Newton's equation is
\[
\mu\left(\ddot u+\gamma\dot u+\omega_0^2u\right)=ZE .
\]
With \(u,E\propto e^{-i\omega t}\), each time derivative becomes a factor \(-i\omega\), so
\[
u=\frac{ZE}{\mu}\,\frac{1}{\omega_0^2-\omega^2-i\gamma\omega}.
\]
The ionic polarization is \(Zu/V\), and it adds \(4\pi Zu/(VE)\) to the permittivity:
\[
\varepsilon(\omega)=\varepsilon_\infty+\frac{S\omega_0^2}{\omega_0^2-\omega^2-i\gamma\omega},
\qquad
S=\frac{4\pi Z^2}{V\mu\omega_0^2}.
\]
Setting \(\omega=0\) confirms that \(S=\varepsilon(0)-\varepsilon_\infty\). The damping is absent from \(S\) for a mechanical reason. In a constant field the ions come to rest, the friction force vanishes with the velocity, and the balance \(\mu\omega_0^2u=ZE\) alone fixes the displacement. Friction affects how the ions reach that position, not where it is.

For the imaginary part, use \(1/(a-ib)=(a+ib)/(a^2+b^2)\) with \(a=\omega_0^2-\omega^2\) and \(b=\gamma\omega\):
\[
\varepsilon_2(\omega)=\frac{S\omega_0^2\gamma\omega}{D(\omega)},
\qquad
D(\omega)=(\omega_0^2-\omega^2)^2+\gamma^2\omega^2 .
\]
It is positive for \(\omega>0\), as absorption requires with this time factor.

### (b) The integral

Dividing by \(\omega\) gives
\[
A=S\omega_0^2\gamma\,I,\qquad I=\int_0^\infty\frac{d\omega}{D(\omega)} .
\]
The integrand is finite at zero and falls as \(\omega^{-4}\), so \(I\) converges.

Substitute \(\omega=\omega_0^2/\nu\), for which \(d\omega=-\omega_0^2\,d\nu/\nu^2\). The denominator becomes
\[
D\!\left(\frac{\omega_0^2}{\nu}\right)
=\left(\omega_0^2-\frac{\omega_0^4}{\nu^2}\right)^2+\frac{\gamma^2\omega_0^4}{\nu^2}
=\frac{\omega_0^4}{\nu^4}\left[(\nu^2-\omega_0^2)^2+\gamma^2\nu^2\right]
=\frac{\omega_0^4}{\nu^4}D(\nu).
\]
The substitution exchanges the limits, and the minus sign in \(d\omega\) restores their order. Therefore
\[
I=\int_0^\infty\frac{\omega_0^2}{\nu^2}\,\frac{\nu^4}{\omega_0^4D(\nu)}\,d\nu
=\int_0^\infty\frac{\nu^2}{\omega_0^2D(\nu)}\,d\nu .
\]
Rename \(\nu\) as \(\omega\) and take half the sum of the two expressions for \(I\):
\[
I=\frac12\int_0^\infty\frac{1+\omega^2/\omega_0^2}{D(\omega)}\,d\omega .
\]
Now define \(y=\omega-\omega_0^2/\omega\). Since \(\omega_0^2-\omega^2=-\omega y\), the denominator is \(D=\omega^2(y^2+\gamma^2)\). Also
\[
\frac{1+\omega^2/\omega_0^2}{\omega^2}\,d\omega
=\frac1{\omega_0^2}\left(1+\frac{\omega_0^2}{\omega^2}\right)d\omega
=\frac{dy}{\omega_0^2}.
\]
As \(\omega\) runs from 0 to \(\infty\), \(y\) rises steadily from \(-\infty\) to \(\infty\). Thus
\[
I=\frac1{2\omega_0^2}\int_{-\infty}^{\infty}\frac{dy}{y^2+\gamma^2}
=\frac{\pi}{2\omega_0^2\gamma}.
\]
The prefactor \(S\omega_0^2\gamma\) cancels both \(\omega_0^2\) and \(\gamma\):
\[
\boxed{\int_0^\infty\frac{\varepsilon_2(\omega)}{\omega}\,d\omega=\frac{\pi}{2}S,
\qquad
\varepsilon(0)-\varepsilon_\infty=\frac2\pi\int_0^\infty\frac{\varepsilon_2(\omega)}{\omega}\,d\omega .}
\]
At fixed \(S\) and \(\omega_0\), the area is independent of \(\gamma\). No step assumed weak damping.

Two limits show how the area is kept. For \(\gamma\ll\omega_0\), \(\varepsilon_2/\omega\) has height \(S/\gamma\) at \(\omega_0\) and a width close to \(\gamma\), so their product does not change. At \(\gamma=0\) itself, \(\varepsilon_2\) vanishes at every \(\omega\ne\omega_0\), and the area must be understood as the limit \(\gamma\to0^+\).

For \(\gamma\gg\omega_0\) and \(\omega\ll\gamma\), the inertial term \(\omega^2\) can be dropped from the denominator of \(\varepsilon(\omega)\). With \(\tau_D=\gamma/\omega_0^2\),
\[
\varepsilon_2\simeq\frac{S\omega\tau_D}{1+\omega^2\tau_D^2},
\qquad
\int_0^\infty\frac{S\tau_D}{1+\omega^2\tau_D^2}\,d\omega=\frac{\pi}{2}S .
\]
The vibration has become a slow relaxation with the same area.

### (c) Peak positions and width

The maximum of \(\varepsilon_2\propto\omega/D\) satisfies \(D-\omega\,dD/d\omega=0\). Let \(x=\omega^2\), so that \(\omega\,d/d\omega=2x\,d/dx\). Then
\[
(\omega_0^2-x)^2+\gamma^2x-2x\left[-2(\omega_0^2-x)+\gamma^2\right]=0 .
\]
Expanding and collecting powers of \(x\) gives
\[
3x^2-(2\omega_0^2-\gamma^2)x-\omega_0^4=0 .
\]
The product of the roots is negative, so there is one positive root:
\[
\omega_{\rm pk}^2=\frac{2\omega_0^2-\gamma^2+\sqrt{(2\omega_0^2-\gamma^2)^2+12\omega_0^4}}{6}.
\]
At \(x=\omega_0^2\) the quadratic equals \(\gamma^2\omega_0^2>0\). Its positive root therefore lies below \(\omega_0^2\), and the peak moves down for every \(\gamma>0\).

For weak damping, put \(x=\omega_0^2+\delta\) and keep the leading terms. The result is \(4\omega_0^2\delta+\gamma^2\omega_0^2=0\), so \(\delta=-\gamma^2/4\). Since \(\delta\simeq2\omega_0(\omega_{\rm pk}-\omega_0)\),
\[
\omega_{\rm pk}-\omega_0\simeq-\frac{\gamma^2}{8\omega_0}.
\]
The shift is of second order in \(\gamma\), while the broadening is of first order.

The dissipated power behaves differently. Its time average per unit volume, for a field of amplitude \(E_0\), is \(\omega\varepsilon_2E_0^2/(8\pi)\). Using \(D=\omega^2(y^2+\gamma^2)\),
\[
\omega\varepsilon_2=\frac{S\omega_0^2\gamma}{(\omega-\omega_0^2/\omega)^2+\gamma^2}.
\]
This is largest at \(y=0\), which is \(\omega=\omega_0\) for any damping. Half height occurs at \(y=\pm\gamma\), or \(\omega^2\mp\gamma\omega-\omega_0^2=0\). The positive solutions are
\[
\omega_\pm=\sqrt{\omega_0^2+\gamma^2/4}\pm\frac{\gamma}{2},
\qquad \omega_+-\omega_-=\gamma .
\]
Whether "the absorption peak shifts" thus depends on the curve plotted: \(\varepsilon_2\) shifts, and the power at fixed field amplitude does not. The field meant here is the field inside the film. If the displacement field is fixed instead, as for a thin film driven along its normal from outside, the power follows \(\omega\operatorname{Im}(-1/\varepsilon)\) and peaks at the longitudinal frequency \(\omega_0\sqrt{\varepsilon(0)/\varepsilon_\infty}\), which is 0.111 eV for the inputs of (e). At fixed voltage across that film in series with 0.5 nm of a layer of constant permittivity 3.9, it peaks at 0.080 eV.

### (d) Friction with memory

The substitution used in (b) no longer applies, but causality gives the area. Write \(\Delta\varepsilon=\varepsilon-\varepsilon_\infty\). Suppose it has no singularity for \(\operatorname{Im}\omega\ge0\) and vanishes at large \(|\omega|\). Integrate \(\Delta\varepsilon/\omega\) along the real axis, passing above \(\omega=0\) on a small semicircle, and close the path with a large semicircle in the upper half-plane. The total is zero and the large semicircle contributes nothing. The small one, traversed clockwise, contributes \(-i\pi\Delta\varepsilon(0)\). Hence the principal value along the axis is
\[
\mathrm{P}\!\int_{-\infty}^{\infty}\frac{\Delta\varepsilon(\omega)}{\omega}\,d\omega=i\pi\,\Delta\varepsilon(0).
\]
Because \(\varepsilon_2\) is odd, the imaginary part of this equation is \(2A=\pi\Delta\varepsilon(0)\).

It remains to check that the response is stable. Setting \(s=-i\omega\), its poles satisfy
\[
\tau s^3+s^2+(\tau\omega_0^2+\gamma)s+\omega_0^2=0 .
\]
All coefficients are positive, and \(\tau\omega_0^2+\gamma>\tau\omega_0^2\). By the Routh–Hurwitz criterion every root has a negative real part, so there is no pole with \(\operatorname{Im}\omega\ge0\). The friction term still vanishes at \(\omega=0\), so \(\Delta\varepsilon(0)=S\) and the area remains \(\pi S/2\).

The peak need not move down any more. The friction term is now
\[
-\frac{i\omega\gamma}{1-i\omega\tau}=\frac{\omega^2\gamma\tau-i\omega\gamma}{1+\omega^2\tau^2},
\]
whose positive real part adds to \(\omega_0^2\) and stiffens the vibration. For \(\gamma=0.020\) eV and \(1/\tau=0.1\) eV, the numerical maximum of \(\varepsilon_2\) is at 0.0810 eV, above \(\omega_0\), while the area still gives \(S=4.93\). The results of (c) for the power curve do not carry over either: in this example it peaks at 0.0813 eV with a full width of 0.013 eV.

### (e) The AlN film

In atomic units the inputs are \(V=141.7\), \(\mu=1.681\times10^4\) and \(\omega_0=2.793\times10^{-3}\). Therefore
\[
S=\frac{4\pi(2.7)^2}{141.7\times1.681\times10^4\times(2.793\times10^{-3})^2}\simeq4.93,
\qquad A=\frac{\pi}{2}S\simeq7.74 .
\]
The numerical results at fixed \(S\) and \(\omega_0\) are:

| \(\gamma\) (eV) | \(\varepsilon_2\) peak (eV) | peak height | \(S\) from full area | share of \(S\) in window |
|---|---|---|---|---|
| 0.001 | 0.0760 | 375 | 4.93 | 99.4% |
| 0.005 | 0.0760 | 75.0 | 4.93 | 97.05% |
| 0.020 | 0.0753 | 18.8 | 4.93 | 88.3% |
| 0.200 | 0.0325 | 2.87 | 4.93 | 31.6% |

The areas were found by quadrature of \(\varepsilon_2/\omega\). As a separate test, the equation of motion was solved after a constant field was switched on. The final displacement gave the same \(S\), to six decimals, for all four dampings. This agreement tests the mathematics; the material inputs are far less certain.

At \(\gamma=0.005\) eV the weak-damping formula gives a shift of \(-(0.005)^2/(8\times0.076)=-4.1\times10^{-5}\) eV, too small to appear in the table. The numerical maximum gives the same value. The last row is an overdamped mathematical test, not a realistic AlN phonon.

The last column shows how a damping-independent quantity can appear to depend on damping. Far enough from resonance that \(\gamma\omega\ll|\omega_0^2-\omega^2|\),
\[
\frac{\varepsilon_2}{\omega}\simeq\frac{S\omega_0^2\gamma}{(\omega_0^2-\omega^2)^2},
\]
so the area lost outside a fixed window grows in proportion to \(\gamma\). The losses of 0.6%, 2.95% and 11.7% in the first three rows follow this law closely. At \(\gamma=0.020\) eV, the window alone would give \(0.883\times4.93\simeq4.35\), a false reduction of the ionic permittivity. The tails must be measured or supplied by a fitted model. In a real film the upper tail must leave out electronic absorption above the band gap. That area belongs to \(\varepsilon_\infty-1\), and including it would give \(\varepsilon(0)-1\) instead of \(S\).

The static permittivity is \(4.4+4.93\simeq9.33\). For thickness \(t=5\) nm, the capacitance per area is \(1.65\) µF/cm\(^2\). The equivalent oxide thickness, referred to an oxide of permittivity 3.9, is
\[
\frac{3.9\times5\ \text{nm}}{9.33}\simeq2.09\ \text{nm}.
\]
With \(\varepsilon_\infty\) alone it would be 4.43 nm, so the phonon provides more than half of the film's capacitance in this model.

A real gate stack departs from the model in several ways, sized here with rough inputs. A 0.5 nm oxide interlayer raises the equivalent thickness to 2.59 nm, or by 24%, and is the largest of the corrections to the capacitance estimated here. If the film is free to strain along its thickness but held laterally, the field produces a strain \(e_{33}E/c_{33}\). This adds \(e_{33}^2/(c_{33}\epsilon_0)\simeq0.65\) to the permittivity in SI units, for \(e_{33}=1.5\) C/m\(^2\) and \(c_{33}=390\) GPa: 7% of the static value. This term has its own area in \(\varepsilon_2/\omega\), at acoustic frequencies below the phonon (a few meV for the thickness mode of a 5 nm film), and that area is not part of \(S\). Orientation matters too: for a field across the \(c\) axis, \(\omega_0=0.083\) eV and \(Z=2.5\) give \(S\simeq3.54\), which is 28% smaller. A spectrum taken with that polarization does not give the \(S\) needed for this gate.

Temperature can change \(S\) even though the friction in this model, at fixed \(\omega_0\), does not. In a crystal, the anharmonic coupling that damps the mode can also shift its static stiffness, so damping and \(S\) may change together. If warming from 300 to 400 K lowers \(\omega_0\), meaning the static stiffness \(\mu\omega_0^2\), by 0.3% in frequency at fixed \(Z\), \(V\) and \(\mu\), then \(S\propto\omega_0^{-2}\) rises by 0.6%. A shift of the observed peak does not by itself imply this: raising \(\gamma\) from 0.001 to 0.012 eV lowers the \(\varepsilon_2\) peak by 0.3% and leaves \(S\) unchanged.

The applied field is 2 MV/cm, 0.4 of an assumed breakdown field of 5 MV/cm. This leaves out any built-in field: \(c\)-axis wurtzite AlN has a spontaneous polarization of roughly 0.09 C/m\(^2\), which unscreened would correspond to about 11 MV/cm, so this margin and the displacement below hold only if interface charge screens that polarization. The ionic displacement is 0.0042 Å, or 0.22% of a 1.9 Å bond, which supports the use of a linear restoring force.

Leakage, including tunnelling, needs separate treatment. A dc conductivity \(\sigma\) adds \(\sigma/(\epsilon_0\omega)\) to \(\varepsilon_2\) in SI units, and the integral of \(\varepsilon_2/\omega\) then diverges at low frequency. This term must be subtracted before the area is identified with a static permittivity. For an assumed leakage of \(10^{-6}\) A/cm\(^2\), treated as ohmic, and a lower limit of 100 kHz, it would add only \(5.7\times10^{-6}\) to the inferred \(S\). The remaining values are in the numerical output.

## Numbers as computed

```
phonon energy w0 (rough) = 0.076 eV
effective charge Z (rough) = 2.7 e
volume per formula unit (rough) = 21.0 angstrom^3
reduced mass = 9.220 atomic mass units
eps_inf (rough) = 4.4
S from force balance = 4.9305
area pi*S/2 = 7.7449
damping 0.001 eV: S from area 4.930541, from step response 4.930541
  eps2 peak at 0.075998 eV, height 374.725, full width 0.001000 eV
  power peak at 0.076000 eV, full width 0.001000 eV
  share of S inside window = 99.41 %
damping 0.005 eV: S from area 4.930541, from step response 4.930541
  eps2 peak at 0.075959 eV, height 74.965, full width 0.004999 eV
  power peak at 0.076000 eV, full width 0.005000 eV
  share of S inside window = 97.05 %
damping 0.020 eV: S from area 4.930541, from step response 4.930541
  eps2 peak at 0.075342 eV, height 18.818, full width 0.019910 eV
  power peak at 0.076000 eV, full width 0.020000 eV
  share of S inside window = 88.32 %
damping 0.200 eV: S from area 4.930541, from step response 4.930541
  eps2 peak at 0.032485 eV, height 2.869, full width 0.087163 eV
  power peak at 0.076000 eV, full width 0.200000 eV
  share of S inside window = 31.56 %
window = 0.04 to 0.16 eV
eps2 peak shift at 0.005 eV damping: -4.112e-05 eV, weak-damping formula -4.112e-05 eV
S on log grid, step 0.01: 4.930541; shift on halving from 0.02: -3.2e-04
memory damping (0.020 eV, 1/tau = 0.1 eV): S 4.930541, eps2 peak 0.080994 eV
film thickness = 5.0 nm, voltage = 1.0 V
field = 2.00 MV/cm
static permittivity = 9.331
capacitance = 1.652 uF/cm^2
equivalent oxide thickness (oxide 3.9) = 2.090 nm
same with eps_inf only = 4.432 nm
ionic polarization = 0.873 uC/cm^2
piezoelectric term (e33 1.5 C/m^2, c33 390 GPa) = 0.65, 7.0 % of static
S across c axis (0.083 eV, Z 2.5 e) = 3.54
mode softening 0.3 % (300 to 400 K) raises S by 0.60 %
oxide interlayer 0.5 nm: total equivalent thickness 2.590 nm
leakage 1e-06 A/cm^2, cut at 100 kHz, adds 5.7e-06 to S
field / breakdown field (5 MV/cm) = 0.40
ionic displacement = 0.00424 angstrom, 0.22 % of bond 1.9 angstrom
```
